# Why a Kohn-Sham determinant misses energy-loss straggling despite an exact density

**Q:** I propagate Kohn-Sham orbitals while an ion passes and read the mean electronic energy loss from the run. Could I also take the energy variance of the Kohn-Sham determinant as the straggling? Suppose the exchange-correlation potential were exact.

**A:** First, the quantity itself. Let the ion follow a prescribed classical path. The electrons have the Hamiltonian $H_0=T+W_{ee}+V_0$, start in its ground state $\Psi_0$ with energy $E_0$, and feel an extra local potential $v(\mathbf r,t)$ that vanishes before and after the collision. Afterwards the state is $\Psi$. The loss $E_k-E_0$ occurs with probability $|\langle k|\Psi\rangle|^2$, where $k$ labels eigenstates of $H_0$. The mean and variance are therefore

$$W=\langle H_0\rangle-E_0,\qquad \Omega^2=\langle H_0^2\rangle-\langle H_0\rangle^2 .$$

I call $\Omega$ the straggling at one impact parameter. The spread of $W$ between impact parameters is a separate contribution, which exact densities do supply. Formulas below are in Hartree atomic units.

**Q:** Why is the mean safe?

**A:** Write $\hat V(t)=\sum_i v(\mathbf r_i,t)$. Since $H_0$ commutes with itself,

$$\frac{d\langle H_0\rangle}{dt}=i\langle[H_0+\hat V,H_0]\rangle=-i\langle[H_0,\hat V]\rangle .$$

Now hold the function $v$ fixed at its present value and ask how $\langle\hat V\rangle=\int v\,n\,d\mathbf r$ changes because the state changes. That rate is $i\langle[H_0,\hat V]\rangle=\int v\,\partial_t n\,d\mathbf r$. Hence

$$W=-\int dt\int v(\mathbf r,t)\,\partial_t n(\mathbf r,t)\,d\mathbf r .$$

The density and the known ion potential suffice. A Kohn-Sham run with the exact density gives the exact $W$, whatever else its determinant gets wrong.

**Q:** But the density is supposed to determine everything. Why not the variance?

**A:** It does determine it. Under the conditions of the Runge-Gross theorem, the density history and the initial state fix the potential up to a function of time, hence $\Psi$ up to a phase, hence $\Omega^2$. So a functional for $\Omega^2$ exists. The determinant $\Phi$ is a different object: it is built to reproduce $n$, not fluctuations.

For a sum of one-body operators $A=\sum_i a_i$,

$$\mathrm{Var}\,A=\sum_i\left(\langle a_i^2\rangle-\langle a_i\rangle^2\right)+\sum_{i\ne j}\left(\langle a_ia_j\rangle-\langle a_i\rangle\langle a_j\rangle\right).$$

The second sum is a pair covariance. A determinant contains the covariance due to exchange but none due to Coulomb correlation. For two opposite-spin electrons in one orbital the second sum is zero. The operator $H_0^2$ is more demanding still: $W_{ee}^2$ multiplies two pair interactions and can involve four different electrons.

**Q:** What precisely is the Kohn-Sham energy variance?

**A:** The natural choice is the variance of $\sum_i h_s(i)$ in $\Phi$, with $h_s$ the instantaneous Kohn-Sham Hamiltonian. Take a singlet pair on a line. Both electrons occupy

$$\varphi=\sqrt{n/2}\;e^{iS},\qquad \partial_xS=j/n,$$

where the second relation makes the orbital's current equal to the true current $j$, as continuity requires in one dimension. Because $h_s\varphi=i\dot\varphi$, we need

$$\dot\varphi=\left(\frac{\dot n}{2n}+i\dot S\right)\varphi .$$

With $|\varphi|^2=n/2$ this gives

$$\|h_s\varphi\|^2=\int\frac n2\left(\frac{\dot n^2}{4n^2}+\dot S^2\right)dx,\qquad \langle h_s\rangle=-\frac12\int n\dot S\,dx ,$$

where $\int\dot n\,dx=0$ removed the imaginary part of the mean. There is no pair covariance, so the variance is twice that of one electron:

$$\mathrm{Var}_s=\int\frac{\dot n^2}{4n}dx+\int n\dot S^2dx-\frac12\left(\int n\dot S\,dx\right)^2 .$$

One warning sign is visible already. After the ion has left, $H_0$ is constant and so is $\Omega^2$. But $h_s$ contains a Hartree-exchange-correlation potential that keeps moving with the density, so nothing forces $\mathrm{Var}_s$ to be constant.

**Q:** Is there an interacting case where both variances can be worked out?

**A:** Yes: $N$ electrons in a harmonic trap of frequency $\omega_0$, with any repulsion that depends on their separations, driven by a uniform force $F(t)$. With the centre of mass $R=\sum_ix_i/N$ and total momentum $p_{\rm tot}$, the Hamiltonian splits into a relative part, which contains the repulsion and does not feel $F$, and

$$H_R=\frac{p_{\rm tot}^2}{2N}+\frac{N\omega_0^2R^2}{2}-NFR .$$

Define $a=\sqrt{N\omega_0/2}\,\left[R+ip_{\rm tot}/(N\omega_0)\right]$. The Heisenberg equations $\dot R=p_{\rm tot}/N$ and $\dot p_{\rm tot}=-N\omega_0^2R+NF$ give

$$\dot a=-i\omega_0a+iF\sqrt{N/(2\omega_0)} .$$

The solution is $a$ times a phase plus a number $\alpha(t)$. The ground state obeys $a\Psi_0=0$, so the evolved state obeys $a\Psi=\alpha\Psi$. It is the ground state displaced rigidly by $X$ and boosted by momentum $P$ per electron, with $\alpha=\sqrt{N\omega_0/2}\,(X+iP/\omega_0)$.

After the pulse, the centre-of-mass energy is $\omega_0(a^\dagger a+\tfrac12)$. From $aa^\dagger=a^\dagger a+1$ we have $\langle(a^\dagger a)^2\rangle=|\alpha|^4+|\alpha|^2$, so the variance of $a^\dagger a$ is $|\alpha|^2$. Therefore

$$W=\omega_0|\alpha|^2=\frac N2\left(P^2+\omega_0^2X^2\right),\qquad \Omega^2=\omega_0^2|\alpha|^2=\omega_0W .$$

This holds for any strength of force or repulsion within the model. Since $W$ is a density functional, $\Omega^2$ is here an explicit density functional too.

**Q:** And the Kohn-Sham pair with that same density?

**A:** Set $N=2$. The density is $n_0(x-X)$, so $\dot n=-P\,n_0'(x-X)$. The real ground state carries no current and the boost adds $j=Pn$, so $S=Px$ plus a function of time. Once the force has gone, $\dot P=-\omega_0^2X$ and $\dot S=-\omega_0^2Xx$ plus a constant in $x$, which drops out of a variance.

Let $\langle\cdot\rangle_s$ be an average in the ground orbital $\varphi_0=\sqrt{n_0/2}$, centred at zero. Its momentum spread is $\langle p^2\rangle_s=\int(\varphi_0')^2dx=\int n_0'^2/(8n_0)\,dx$, so the first term of $\mathrm{Var}_s$ is $2P^2\langle p^2\rangle_s$. In the other terms, $\int nx^2dx=2\langle x^2\rangle_s+2X^2$ and $\int nx\,dx=2X$. The $X^2$ pieces cancel, since $2X^2-\tfrac12(2X)^2=0$. Thus

$$\mathrm{Var}_s=2\left(P^2\langle p^2\rangle_s+\omega_0^4X^2\langle x^2\rangle_s\right).$$

During free oscillation $P$ and $\omega_0X$ are proportional to $\cos\theta$ and $\sin\theta$, with $\theta$ advancing at rate $\omega_0$. Dividing by $\Omega^2=\omega_0(P^2+\omega_0^2X^2)$,

$$\frac{\mathrm{Var}_s}{\Omega^2}=r_p\cos^2\theta+r_x\sin^2\theta,\qquad r_p=\frac{2\langle p^2\rangle_s}{\omega_0},\quad r_x=2\omega_0\langle x^2\rangle_s .$$

The true variance stands still while the Kohn-Sham one swings between $r_p$ and $r_x$, twice per trap period.

**Q:** Where has the missing physics gone?

**A:** Look at $H_0$ in the frame that moves with the electrons, where the state is again $\Psi_0$. Replacing $x_i\to x_i+X$ and $p_i\to p_i+P$,

$$H_0\to H_0+P\,p_{\rm tot}+\omega_0^2X\,x_{\rm tot}+\text{constant},\qquad x_{\rm tot}=x_1+x_2 .$$

$\Psi_0$ is an eigenstate of $H_0$, and the symmetrized average of $p_{\rm tot}x_{\rm tot}$ vanishes in a real wavefunction. So

$$\Omega^2=P^2\,\mathrm{Var}\,p_{\rm tot}+\omega_0^4X^2\,\mathrm{Var}\,x_{\rm tot},$$
$$\mathrm{Var}\,x_{\rm tot}=2\langle x^2\rangle+2\langle x_1x_2\rangle=\frac1{\omega_0},\qquad \mathrm{Var}\,p_{\rm tot}=2\langle p^2\rangle+2\langle p_1p_2\rangle=\omega_0 .$$

The values on the right are those of an oscillator of mass 2 in its ground state. The determinant has the right $\langle x^2\rangle$, which is a density average, but lacks $\langle x_1x_2\rangle$. For momentum it has two faults: it lacks $\langle p_1p_2\rangle$, and its $\langle p^2\rangle_s$ is not the true one.

**Q:** Does the error disappear in some limit?

**A:** It disappears without repulsion. Put $x_1=R+u/2$ with $u=x_1-x_2$. Since $\langle R^2\rangle=1/(4\omega_0)$,

$$r_x=2\omega_0\left(\frac1{4\omega_0}+\frac{\langle u^2\rangle}4\right)=\frac12+\frac{\omega_0\langle u^2\rangle}2 .$$

Free electrons have $\langle u^2\rangle=1/\omega_0$, so $r_x=1$. Their orbital is the trap Gaussian, with $\langle p^2\rangle_s=\omega_0/2$, so $r_p=1$ as well. When repulsion drives the electrons far apart, $r_x$ grows in proportion to $\langle u^2\rangle$.

**Q:** Could I average the Kohn-Sham variance over the oscillation?

**A:** Not reliably. The period average is $(r_x+r_p)/2$. The uncertainty relation gives $r_xr_p=4\langle x^2\rangle_s\langle p^2\rangle_s\ge1$, and an arithmetic mean is no smaller than the geometric mean, so the average is at least 1. It equals 1 when $r_x=r_p=1$, which requires the trap Gaussian. This bound belongs to rigid motion of the harmonic pair.

**Q:** Please put numbers on it, for a proton I might implant.

**A:** Take a 100 keV proton, speed 2.00 atomic units, passing at $b=0.3$ nm. The two electrons move on a line perpendicular to its path, with trap quantum $\hbar\omega_0=10$ eV and repulsion $1/\sqrt{u^2+1}$, softened over one Bohr radius. If the force is evaluated at the trap centre, $F=b/(b^2+v^2t^2)^{3/2}$, where $v$ is now the proton speed. Integrating the equation for $a$ gives $|\alpha|=\sqrt{N/(2\omega_0)}\,|\tilde F|$ and $W=N\tilde F^2/2=\tilde F^2$. With $s=vt/b$ and $\xi=\omega_0b/v$,

$$\tilde F=\int F\cos\omega_0t\,dt=\frac1{bv}\int_{-\infty}^{\infty}\frac{\cos\xi s}{(1+s^2)^{3/2}}ds=\frac2{bv}\,\xi K_1(\xi),$$

by Basset's integral for the modified Bessel function $K_1$. Here $\xi=1.04$ and $W=0.289$ eV. Then

$$\Omega^2=10\ \text{eV}\times0.289\ \text{eV}=2.89\ \text{eV}^2,\qquad \Omega=1.70\ \text{eV}.$$

The ground-state fluctuations explain the Kohn-Sham error:

- Position: the true $\mathrm{Var}\,x_{\rm tot}$ is $2(0.00612-0.00231)=0.0076$ nm². Without the pair term it is 0.0122 nm², so $r_x=1.61$.
- Momentum, as $p^2/m$: the true value is $2(4.17+0.83)=10.0$ eV. The determinant gives $2\times3.27=6.54$ eV, so $r_p=0.65$.

The Kohn-Sham standard deviation therefore swings between $1.701\sqrt{0.654}=1.38$ eV and $1.701\sqrt{1.605}=2.15$ eV. Its variance averages 1.13 times the true one.

I also propagated the full two-electron wavefunction on a grid. The mean loss came out as 0.2895 eV, both from the wavefunction and from the density integral, and the variance as 2.895 eV². The Kohn-Sham variance built from the propagated density and current again averaged 1.13 times the true one.

**Q:** How can the straggling be six times the mean loss?

**A:** The loss comes in quanta of 10 eV, and the mean number of quanta is 0.029. The displaced oscillator has Poisson-distributed quanta, so with probability $e^{-0.029}=0.97$ nothing is lost. The rare quantum makes the variance.

This matters for a beam. If a path contains a Poisson-distributed number of such independent collisions, with mean $M$, the total variance is $M\Omega^2+MW^2$: the first term from each collision, the second from their fluctuating number. Per collision that is $2.892+0.084=2.976$ eV². A calculation that keeps just the mean loss of each collision retains $W^2$, about 3% of it at this impact parameter.

For a slow ion in this model, $\xi\gg1$, $K_1$ falls as $e^{-\xi}/\sqrt\xi$. Mean and variance then vanish together, while $\Omega/W=\sqrt{\omega_0/W}$ grows. The ratios $r_x$ and $r_p$ do not depend on the ion's speed.

**Q:** Perhaps I used the wrong operator. What if I put the true $H_0$ into the Kohn-Sham determinant?

**A:** The ground determinant $\Phi_0$ is not an eigenstate of $H_0$. In this example it has an energy variance of 37.5 eV² before the proton arrives. Subtracting that background does not help. In the moving frame the added terms $P\,p_{\rm tot}$ and $\omega_0^2X\,x_{\rm tot}$ are odd under reflection, while $H_0$ and $\Phi_0$ are even, so their covariance with $H_0$ vanishes. The excess variance is again $\mathrm{Var}_s$.

You could instead freeze $h_s$ at its ground-state form. The ratio to $\Omega^2$ is then nearly steady, between 0.635 and 0.654, but it is steadily wrong. At zero displacement the frozen and moving operators coincide, so the ratio equals $r_p$ there. At this displacement amplitude that is also its upper value.

**Q:** A real proton does not exert a uniform force. Does the failure survive?

**A:** It does in this pair. I repeated the propagation with the full potential of the proton, softened by one Bohr radius. A nonuniform force contains terms in $x_1^2+x_2^2=2R^2+u^2/2$, so it also excites relative motion and the density no longer moves rigidly. The mean loss rises to 0.440 eV, still the same from wavefunction and density, and the straggling to about 2.3 eV. Of that loss about 0.39 eV goes into the centre of mass and 0.05 eV into relative motion, so most of the rise is centre-of-mass energy. The relation $\Omega^2=\omega_0W$ now fails by a factor 1.155.

The Kohn-Sham variance, sampled over the first trap period after the run, ranges from 0.48 to 1.22 times the true one at 24 equally spaced times and averages 0.92. The highest value depends on the sampling: 120 times give a maximum of about 1.4, while the lowest value and the average keep the digits shown. A one-period average can thus fall below 1, which rigid motion forbids. The relative motion has frequencies of its own, so the Kohn-Sham variance need not repeat after a trap period. Over the first 24 periods the one-period averages lie between about 0.90 and 1.05, on both sides of 1, with a mean of about 0.98, while the instantaneous ratio keeps swinging between about 0.5 and 1.5 or more. A long average thus comes close to the true variance in this case, but nothing in the argument guarantees that, and for rigid motion it is 13% too high.

**Q:** How close is this to hydrogen implantation into GaN?

**A:** The proton energy is in the rough range used for layer splitting. The pair is a model, not a computed GaN bond. Its single 10 eV quantum replaces a continuum of excitations that begins at a gap of roughly 3.4 eV, and 0.3 nm exceeds the Ga-N bond length of roughly 0.2 nm, so this is a distant collision. A real ion also passes close to electrons, where the uniform-force assumption breaks down; at 0.3 nm the full potential softened by one Bohr radius already raises $W$ by about half. That size depends on the chosen softening: to first order in the potential, $W$ is 0.46, 0.40 and 0.27 eV for softening lengths of 0.5, 1 and 2 Bohr radii.

Motion along the path was suppressed. That force component is $vt/(b^2+v^2t^2)^{3/2}=-v^{-1}\,d(b^2+v^2t^2)^{-1/2}/dt$. Integration by parts, with $\int\cos(\xi s)(1+s^2)^{-1/2}ds=2K_0(\xi)$, replaces $K_1$ by $K_0$ in the kick. An equal trap in that direction would add $(K_0/K_1)^2=0.50$ of $W$. Smaller effects are the proton's slowing, $W/E=2.9\times10^{-6}$, relativity, $(v/c)^2=2\times10^{-4}$, and recoil of a bare nitrogen nucleus, estimated at 0.8 meV. Screening by the host is not modelled. If it reduced a uniform force by a common factor, $W$ and $\Omega^2$ would fall together and $r_x$, $r_p$ would stay. The size of the Kohn-Sham error in GaN itself cannot be inferred from this pair.

**Q:** Then how should I compute straggling?

**A:** For weak perturbations, use the interacting density response. To first order the amplitude for excitation $k$, with energy $\omega_k=E_k-E_0$, is $c_k=-i\int\langle k|\hat V(t)|0\rangle e^{i\omega_kt}dt$. Let $\tilde v(\mathbf r,\omega)=\int v\,e^{i\omega t}dt$. For real eigenfunctions and $\omega>0$, the response function obeys

$$\mathrm{Im}\,\chi(\mathbf r,\mathbf r',\omega)=-\pi\sum_{k\neq0}\langle0|\hat n(\mathbf r)|k\rangle\langle k|\hat n(\mathbf r')|0\rangle\,\delta(\omega-\omega_k).$$

The loss spectrum $p(\omega)=\sum_{k\neq0}|c_k|^2\delta(\omega-\omega_k)$ is then

$$p(\omega)=-\frac1\pi\iint\tilde v^*(\mathbf r,\omega)\,\mathrm{Im}\,\chi(\mathbf r,\mathbf r',\omega)\,\tilde v(\mathbf r',\omega)\,d\mathbf r\,d\mathbf r' .$$

To leading order $W=\int_0^\infty\omega\,p\,d\omega$ and $\Omega^2=\int_0^\infty\omega^2p\,d\omega$; the subtracted $W^2$ is of fourth order in $v$. For a nonuniform force, corrections of third order in $v$ enter before it. For the softened proton above, the leading order gives $W=0.40$ eV and $\Omega=2.12$ eV, against 0.440 eV and 2.26 eV from the full propagation. Time-dependent density-functional theory can supply this $\chi$, with the quality of its exchange-correlation kernel. The density thus does yield the straggling, through its frequency-resolved response rather than through the determinant.

For strong perturbations, two options are a functional for the second moment itself and a method that propagates the correlated state. An exact exchange-correlation potential guarantees the density, and with it $W$; it does not turn $\Phi$ into $\Psi$. The numerical output lists the main values for the model pair.

## Values computed for the example and the checks

```
INPUTS
trap quantum: 10 eV
proton energy: 100 keV
proton speed: 2.001 atomic units
impact parameter: 0.3 nm
repulsion softening length: 0.05292 nm
GROUND STATE
<x^2> per electron (true and KS): 0.006116 nm^2
true pair average <x1 x2>: -0.002306 nm^2
true <p^2>/m per electron: 4.167 eV
KS <p^2>/m per electron: 3.27 eV
true pair average <p1 p2>/m: 0.8329 eV
UNIFORM FORCE, CLOSED FORMULAS
xi = omega b / v: 1.041
displacement amplitude: 0.01485 nm
mean loss W: 0.2892 eV
mean number of quanta W/(hbar omega): 0.02892
true variance: 2.892 eV^2
true straggling (standard deviation): 1.701 eV
square of mean loss: 0.08364 eV^2
KS/true variance at zero displacement r_p: 0.6541
KS/true variance at full displacement r_x: 1.605
KS/true variance, period average: 1.13
KS standard deviation, lowest: 1.375 eV
KS standard deviation, highest: 2.155 eV
UNIFORM FORCE, TWO-ELECTRON PROPAGATION
mean loss from wavefunction: 0.2895 eV
mean loss from density alone: 0.2895 eV
true variance from wavefunction: 2.895 eV^2
probability of no loss: 0.9715
KS/true variance from density, average: 1.13
true H in KS determinant before collision, variance: 37.51 eV^2
frozen KS operator/true variance, lowest: 0.6351
frozen KS operator/true variance, highest: 0.6538
frozen KS operator/true variance, average: 0.6441
FULL PROTON POTENTIAL (softened)
mean loss from wavefunction: 0.4402 eV
mean loss from density alone: 0.4402 eV
true standard deviation: 2.255 eV
true variance/(hbar omega W): 1.155
KS/true variance, lowest sampled: 0.4831
KS/true variance, highest sampled: 1.222
KS/true variance, average over one trap period: 0.9161
OTHER NEGLECTED EFFECTS
loss by free motion along path / W: 0.5
recoil of a bare N nucleus (upper estimate): 0.81 meV
W / proton energy: 2.9e-06
(v/c)^2: 0.00021
```
